# Where a film's staircase joint density of states meets the bulk curve: a program that tests the result

```python
"""Result under test: the joint density of states (JDOS) of a hard-wall film,
    J_film = mu/(pi hbar^2 L) * floor(x),  x = sqrt((E - Eg)/E1),
meets the bulk curve J_bulk = (1/2 pi^2)(2 mu/hbar^2)^(3/2) sqrt(E - Eg)
at the upper corner of every step, E = Eg + n^2 E1, and lies below it elsewhere.
L: film thickness, mu: reduced mass, E1 = hbar^2 pi^2/(2 mu L^2).
JDOS is per volume and energy with spin factor 2. Energies in eV, lengths in nm.
Energies called 'excess' are measured from the gap Eg.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/(2 m0), eV nm^2
# Rough values for GaAs between AlGaAs barriers; m_hh_plane leaves out
# heavy-light hole coupling, which changes it strongly in a real film
L, gap, temperature = 20.0, 1.42, 300.0
m_e, m_hh, m_hh_plane, m_lh = 0.067, 0.35, 0.11, 0.09
barrier_e, barrier_h = 0.25, 0.15
alpha, eps_r, sigma = 0.6, 13.0, 0.005


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


mu, mu_plane, mu_lh = (reduced(m_e, m) for m in (m_hh, m_hh_plane, m_lh))
E1 = A * np.pi**2 / (mu * L**2)
step = mu / (2 * np.pi * A * L)
levels = np.arange(1, 5)
excess = levels**2 * E1


def bulk_jdos(energy, mass):
    return (mass / A)**1.5 * np.sqrt(energy) / (2 * np.pi**2)


def film_jdos(energy, mass):
    first = A * np.pi**2 / (mass * L**2)
    return mass / (2*np.pi*A*L) * np.floor(np.sqrt(energy/first) + 1e-9)


# Transition energies above the gap as functions of k_parallel^2 and k_z^2
def isotropic(kp2, kz2):
    return A * (kp2 + kz2) / mu


def ellipsoidal(kp2, kz2):
    return A * kp2 / mu_plane + A * kz2 / mu


def kane_electron(parabolic):
    return (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)


def nonparabolic(kp2, kz2):
    k2 = kp2 + kz2
    return kane_electron(A * k2 / m_e) + A * k2 / m_hh


def count_bulk(dispersion, n):
    """Count periodic-box wavevectors in an energy shell around threshold n."""
    energy = dispersion(0.0, (n * np.pi / L)**2)
    side = 2 * 60.3 * L / n
    k2 = (2 * np.pi / side * np.arange(-66, 67))**2
    kp2 = k2[:, None, None] + k2[None, :, None]
    e = dispersion(kp2, k2[None, None, :])
    width = 0.1 * energy
    number = np.count_nonzero(np.abs(e - energy) < width / 2)
    return 2 * number / (side**3 * width)


side_2d = 4000.0
k2_line = (2 * np.pi / side_2d * np.arange(-420, 421))**2
kp2_plane = k2_line[:, None] + k2_line[None, :]


def count_film(dispersion, n, below=False):
    """Count in-plane wavevectors of all subbands next to threshold n."""
    width = 0.005
    low = dispersion(0.0, (n * np.pi / L)**2) - (width if below else 0.0)
    number = 0
    for j in range(1, 7):
        e = dispersion(kp2_plane, (j * np.pi / L)**2)
        number += np.count_nonzero((e > low) & (e <= low + width))
    return 2 * number / (side_2d**2 * L * width)


# Direct counts; tolerances cover lattice-point noise and finite energy windows
above, under, bulk_counted = [], [], []
for n in levels:
    f, u, b = (count_film(isotropic, n), count_film(isotropic, n, True),
               count_bulk(isotropic, n))
    assert abs(f / step - n) < 0.04
    assert abs(u / step - (n - 1)) < 0.04
    assert abs(b / bulk_jdos(n**2 * E1, mu) - 1) < 0.01
    assert abs(f / b - 1) < 0.015
    above.append(f / step)
    under.append(u / step)
    bulk_counted.append(b / step)
for dispersion in (ellipsoidal, nonparabolic):
    for n in levels:
        ratio = count_film(dispersion, n) / count_bulk(dispersion, n)
        assert abs(ratio - 1) < 0.015

# The staircase never exceeds the bulk curve; energy-averaged shortfall
mean_shortfall = []
for n in levels:
    edges = np.linspace(n**2 * E1, (n + 1)**2 * E1, 20001)
    mid = (edges[1:] + edges[:-1]) / 2
    missing = (bulk_jdos(mid, mu) - film_jdos(mid, mu)) / step
    assert missing.min() > 0
    mean_shortfall.append(missing.mean())
    assert abs(missing.mean() - (n + 2/3) / (2*n + 1)) < 1e-5

# Subbands and envelopes from a grid Hamiltonian with barriers
h = 0.04
z = (np.arange(1500) + 0.5) * h - 30.0


def well_states(mass, barrier):
    t = A / (mass * h**2)
    diagonal = 2 * t + np.where(np.abs(z) > L / 2, barrier, 0.0)
    return eigh_tridiagonal(diagonal, -t * np.ones(len(z) - 1),
                            select='i', select_range=(0, 3))


ee, ve = well_states(m_e, 1e7)
eh, vh = well_states(m_hh, 1e7)
# on this grid the hard wall sits half a spacing outside each interface
assert np.allclose((ee + eh) * (1 + h / L)**2, excess, rtol=1e-3)
assert np.allclose((ve.T @ vh)**2, np.eye(4), atol=1e-4)
pairs = sum(A*np.pi**2/L**2 * (i*i/m_e + j*j/m_hh) <= excess[-1] + 1e-9
            for i in range(1, 30) for j in range(1, 30))
assert pairs > 4

ee, ve = well_states(m_e, barrier_e)
eh, vh = well_states(m_hh, barrier_h)


def finite_level(mass, barrier, n):
    k0 = np.sqrt(mass * barrier / A)
    k = brentq(lambda q: q*L - n*np.pi + 2*np.arcsin(q/k0), 0, k0)
    return A * k**2 / mass


finite = np.array([finite_level(m_e, barrier_e, n)
                   + finite_level(m_hh, barrier_h, n) for n in levels])
assert np.allclose(finite, ee + eh, atol=3e-4)
overlap2 = (ve.T @ vh)**2
off_diagonal = (overlap2 - np.diag(np.diag(overlap2))).max()
assert off_diagonal > 1e-4
corner_ratio = levels * step / bulk_jdos(finite, mu)
assert np.all(corner_ratio > 1)

# Nonparabolic shift, light holes, broadening
shift_np = nonparabolic(0.0, (levels * np.pi / L)**2) - excess
E1_lh = A * np.pi**2 / (mu_lh * L**2)
sum_ratio = ((film_jdos(excess, mu) + film_jdos(excess, mu_lh))
             / (bulk_jdos(excess, mu) + bulk_jdos(excess, mu_lh)))
assert np.all(sum_ratio < 1)
u = (np.arange(-40000, 40000) + 0.5) * 2e-4
weight = np.exp(-u**2 / 2)
weight /= weight.sum()
broadened = np.array([np.sum(weight * film_jdos(
    np.maximum(e + sigma * u, 0), mu)) / step for e in excess])
assert np.allclose(broadened, levels - 0.5, atol=0.01)

# Coulomb enhancement of band-to-band absorption at energy e above an edge
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e9
rydberg = hartree / 2 * mu / eps_r**2
exciton_radius = bohr * eps_r / mu


def enhance_3d(e):
    s = 2 * np.pi * np.sqrt(rydberg / e)
    return s / (1 - np.exp(-s))


def enhance_2d(e):
    if e == 0:
        return 2.0
    return 2 / (1 + np.exp(-2 * np.pi * np.sqrt(rydberg / e)))


for e in excess:
    eta = -mp.sqrt(rydberg / e)
    for ell, formula in ((0, enhance_3d), (mp.mpf(-0.5), enhance_2d)):
        r = mp.mpf('1e-8')
        wave = abs(mp.coulombf(ell, eta, r) / mp.coulombf(ell, 0, r))**2
        assert abs(float(wave) / formula(e) - 1) < 1e-5
coulomb_ratio = np.array([
    sum(enhance_2d(excess[i] - excess[j]) for j in range(i + 1))
    / ((i + 1) * enhance_3d(excess[i])) for i in range(4)])
kT = const.k * temperature / const.e

print(f"Film thickness L = {L:.1f} nm, gap = {gap:.2f} eV")
print(f"Masses (m0): electron {m_e}, heavy hole {m_hh}")
print(f"hbar^2/(2 m0) = {A:.5f} eV nm^2")
print(f"Reduced mass mu = {mu:.5f} m0")
print(f"First confinement energy E1 = {E1*1e3:.2f} meV")
print(f"Step height = {step:.5f} 1/(eV nm^3)")
print(f"Step height = {step*1e21:.3e} 1/(eV cm^3)")
print("n | excess meV | threshold eV | bulk J, 1/(eV nm^3)")
for n, e in zip(levels, excess):
    print(f"{n} | {e*1e3:.2f} | {gap+e:.4f} | {bulk_jdos(e, mu):.5f}")
print("Counted JDOS in steps: n | film below | film above | bulk")
for n, a, b, c in zip(levels, under, above, bulk_counted):
    print(f"{n} | {a:.3f} | {b:.3f} | {c:.3f}")
print("Mean shortfall in steps, thresholds n to n+1, n=1..4:")
print("  " + ", ".join(f"{v:.4f}" for v in mean_shortfall))
print(f"All index pairs open at threshold 4: {pairs} (equal-index: 4)")
print(f"Barriers: electron {barrier_e} eV, hole {barrier_h} eV")
print("Finite barriers: n | excess meV | film corner/bulk")
for n, e, r in zip(levels, finite, corner_ratio):
    print(f"{n} | {e*1e3:.1f} | {r:.3f}")
print(f"Largest unequal-index squared overlap, first four levels = {off_diagonal:.4f}")
print(f"Smallest equal-index squared overlap, first four levels = {np.diag(overlap2).min():.4f}")
print(f"In-plane heavy-hole mass without heavy-light coupling = {m_hh_plane} m0")
print(f"Step height ratio, uncoupled in-plane/isotropic = {mu_plane/mu:.3f}")
print(f"Nonparabolicity alpha = {alpha} 1/eV; shifts n=1..4 (meV):")
print("  " + ", ".join(f"{v*1e3:.2f}" for v in shift_np))
print(f"Light-hole mass {m_lh} m0, first excess = {E1_lh*1e3:.2f} meV")
print("Heavy+light film/bulk at heavy-hole thresholds n=1..4:")
print("  " + ", ".join(f"{v:.3f}" for v in sum_ratio))
print(f"Relative permittivity = {eps_r}")
print(f"Exciton Rydberg = {rydberg*1e3:.2f} meV")
print(f"Exciton radius = {exciton_radius:.1f} nm")
print("Bulk Coulomb enhancement at thresholds n=1..4:")
print("  " + ", ".join(f"{enhance_3d(e):.2f}" for e in excess))
print("Film/bulk with Coulomb factors (2D limit), n=1..4:")
print("  " + ", ".join(f"{v:.2f}" for v in coulomb_ratio))
print(f"Gaussian width sigma = {sigma*1e3:.1f} meV; film steps n=1..4:")
print("  " + ", ".join(f"{v:.3f}" for v in broadened))
print(f"kT at {temperature:.0f} K = {kT*1e3:.2f} meV")
print(f"Thermal factor exp(-gap/2kT) = {np.exp(-gap/(2*kT)):.1e}")
print("OK")
```

Running it gives:

```
Film thickness L = 20.0 nm, gap = 1.42 eV
Masses (m0): electron 0.067, heavy hole 0.35
hbar^2/(2 m0) = 0.03810 eV nm^2
Reduced mass mu = 0.05624 m0
First confinement energy E1 = 16.72 meV
Step height = 0.01175 1/(eV nm^3)
Step height = 1.175e+19 1/(eV cm^3)
n | excess meV | threshold eV | bulk J, 1/(eV nm^3)
1 | 16.72 | 1.4367 | 0.01175
2 | 66.87 | 1.4869 | 0.02349
3 | 150.45 | 1.5705 | 0.03524
4 | 267.47 | 1.6875 | 0.04698
Counted JDOS in steps: n | film below | film above | bulk
1 | 0.000 | 1.000 | 0.994
2 | 0.998 | 2.001 | 1.988
3 | 1.994 | 2.999 | 2.982
4 | 2.997 | 4.002 | 3.976
Mean shortfall in steps, thresholds n to n+1, n=1..4:
  0.5556, 0.5333, 0.5238, 0.5185
All index pairs open at threshold 4: 28 (equal-index: 4)
Barriers: electron 0.25 eV, hole 0.15 eV
Finite barriers: n | excess meV | film corner/bulk
1 | 12.9 | 1.140
2 | 51.2 | 1.143
3 | 113.9 | 1.149
4 | 198.7 | 1.160
Largest unequal-index squared overlap, first four levels = 0.0106
Smallest equal-index squared overlap, first four levels = 0.9035
In-plane heavy-hole mass without heavy-light coupling = 0.11 m0
Step height ratio, uncoupled in-plane/isotropic = 0.740
Nonparabolicity alpha = 0.6 1/eV; shifts n=1..4 (meV):
  -0.12, -1.77, -8.35, -24.10
Light-hole mass 0.09 m0, first excess = 24.48 meV
Heavy+light film/bulk at heavy-hole thresholds n=1..4:
  0.639, 0.857, 0.930, 0.967
Relative permittivity = 13.0
Exciton Rydberg = 4.53 meV
Exciton radius = 12.2 nm
Bulk Coulomb enhancement at thresholds n=1..4:
  3.40, 2.03, 1.64, 1.46
Film/bulk with Coulomb factors (2D limit), n=1..4:
  0.59, 0.92, 1.04, 1.09
Gaussian width sigma = 5.0 meV; film steps n=1..4:
  0.500, 1.500, 2.500, 3.500
kT at 300 K = 25.85 meV
Thermal factor exp(-gap/2kT) = 1.2e-12
OK
```
